# Circular scattering matrices from a Lorentzian ensemble of cavity Hamiltonians: a numerical check

```python
"""Lorentzian cavity Hamiltonians give circular-ensemble scattering matrices.

Result under test: H (M levels) has density ~ det(lam^2+(H-eps)^2)^(-(beta M+2-beta)/2).
At E=eps, with pi W^dagger W = lam, the N-channel matrix
S = 1 - 2 pi i W^dagger (E-H+i pi W W^dagger)^(-1) W is circular for every M >= N.
beta = 1, 2, 4 is the symmetry index; beta = 4 levels are Kramers pairs.
Units inside the tests: lam = 1, eps = 0, and W absorbs sqrt(pi).
T is the transmission between two single-mode leads (N = 2).
"""
import numpy as np
from scipy import constants as const
from scipy.stats import kstest, beta as beta_law

rng = np.random.default_rng(20417)
SAMPLES = 20000


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def hermitian_basis(beta, levels):
    """Orthonormal real basis of the Hamiltonian space of class beta."""
    one = np.eye(2 if beta == 4 else 1, dtype=complex)
    units = [one]
    if beta == 2:
        units.append(1j * one)
    if beta == 4:
        units += [np.array([[1j, 0], [0, -1j]]),
                  np.array([[0, 1], [-1, 0]], dtype=complex),
                  np.array([[0, 1j], [1j, 0]])]
    result = []
    for i in range(levels):
        for j in range(i, levels):
            cell = np.zeros((levels, levels))
            cell[i, j] = 1
            if i == j:
                result.append(np.kron(cell, one))
            else:
                for unit in units:
                    block = np.kron(cell, unit)
                    result.append((block + dagger(block)) / np.sqrt(2))
    return np.array(result)


def gaussian_hamiltonians(beta, levels, count):
    basis = hermitian_basis(beta, levels)
    return np.tensordot(rng.normal(size=(count, len(basis))), basis, 1)


def lorentzian_hamiltonians(beta, levels, count):
    """Exact rejection sampling of the eigenvalue density implied by P(H)."""
    kept, total = [], 0
    while total < count:
        x = rng.standard_cauchy((400000, levels))
        accept = np.ones(len(x))
        for i in range(levels):
            for j in range(i + 1, levels):
                scale = np.sqrt((1 + x[:, i]**2) * (1 + x[:, j]**2))
                accept *= (np.abs(x[:, i] - x[:, j]) / scale)**beta
        good = x[rng.random(len(x)) < accept]
        kept.append(good)
        total += len(good)
    energies = np.concatenate(kept)[:count]
    energies = np.repeat(energies, 2 if beta == 4 else 1, axis=1)
    vectors = np.linalg.eigh(gaussian_hamiltonians(beta, levels, count))[1]
    return (vectors * energies[:, None, :]) @ dagger(vectors)


def scattering(h, contacts, energy=0.0, coupling=1.0):
    size = h.shape[-1]
    w = np.sqrt(coupling) * np.eye(size, contacts)
    green = np.linalg.inv(energy * np.eye(size) - h + 1j * w @ w.T)
    return np.eye(contacts) - 2j * (w.T @ green @ w)


def transmission(s, deg=1):
    return np.sum(np.abs(s[:, :deg, deg:])**2, axis=(1, 2)) / deg


def scaled_ks(s, beta):
    """sqrt(n) x KS distance from the N=2 circular laws: T, gap, det phase."""
    deg = 2 if beta == 4 else 1
    t = np.clip(transmission(s, deg), 0, 1)
    trace = np.trace(s, axis1=1, axis2=2) / deg
    gap = np.clip(1 - np.abs(trace)**2 / 4, 0, 1)
    phase = (np.angle(np.linalg.det(s)) / (2 * np.pi)) % 1
    gap_law = beta_law((beta + 1) / 2, 0.5).cdf
    distances = [kstest(t, lambda y: y**(beta / 2)).statistic,
                 kstest(gap, gap_law).statistic,
                 kstest(phase, "uniform").statistic]
    return np.sqrt(len(s)) * np.array(distances)


def cayley(h):
    one = np.eye(h.shape[-1])
    return (-h - 1j * one) @ np.linalg.inv(-h + 1j * one)


# Volume factor of the Cayley map from finite differences
def measured_volume(h, basis, deg):
    step = 1e-5
    tangent = np.array([(cayley(h + step * b) - cayley(h - step * b)).ravel()
                        / (2 * step) for b in basis])
    gram = np.real(tangent.conj() @ tangent.T) / deg
    return np.sqrt(np.linalg.det(gram))


print("Jacobian of H -> U, M=3, relative to H=0 (dimensionless)")
for beta in (1, 2, 4):
    deg, levels = (2 if beta == 4 else 1), 3
    basis = hermitian_basis(beta, levels)
    h = 0.7 * gaussian_hamiltonians(beta, levels, 1)[0]
    measured = (measured_volume(h, basis, deg)
                / measured_volume(0 * h, basis, deg))
    eig = np.linalg.eigvalsh(h)[::deg]
    formula = np.prod((1 + eig**2)**(-(beta * levels + 2 - beta) / 2))
    assert abs(measured / formula - 1) < 1e-6
    print(f" beta={beta}: finite difference {measured:.6e}, formula {formula:.6e}")

# Decoupling M-N sites, for contacts in a general direction
h = gaussian_hamiltonians(2, 5, 1)[0]
frame = np.linalg.eigh(gaussian_hamiltonians(2, 5, 1)[0])[1]
w = frame[:, :2]
direct = np.eye(2) - 2j * dagger(w) @ np.linalg.inv(-h + 1j * w @ dagger(w)) @ w
u = cayley(dagger(frame) @ h @ frame)
closed = u[:2, :2] - u[:2, 2:] @ np.linalg.inv(np.eye(3) + u[2:, 2:]) @ u[2:, :2]
closing_error = np.max(np.abs(direct - closed))
assert closing_error < 1e-10
print(f"Decoupling formula, M=5, N=2: largest error {closing_error:.1e}")

# Fewer levels than channels: one eigenvalue of S is pinned to 1
row = np.array([[0.8, 0.6]])
s_small = np.eye(2) - 2j * row.T @ row / (0.0 - 0.4 + 1j * (row @ row.T)[0, 0])
pinned = np.min(np.abs(np.linalg.eigvals(s_small) - 1))
assert pinned < 1e-12
print(f"M=1, N=2: distance of nearest eigenvalue of S from 1 = {pinned:.1e}")

# Circular laws from Hamiltonians drawn from the Lorentzian density
print(f"N=2, {SAMPLES} samples; KS*sqrt(n) for T, phase gap, det phase (limit 2.3)")
stored = {}
for beta, levels in ((1, 2), (1, 4), (2, 2), (2, 4), (4, 2), (4, 3)):
    deg = 2 if beta == 4 else 1
    h = lorentzian_hamiltonians(beta, levels, SAMPLES)
    s = scattering(h, 2 * deg)
    ks = scaled_ks(s, beta)
    t = transmission(s, deg)
    expected = beta / (beta + 2)
    assert np.max(ks) < 2.3
    assert abs(t.mean() - expected) < 4.5 * t.std() / np.sqrt(SAMPLES)
    stored[beta, levels] = h
    print(f" beta={beta} M={levels}: KS {ks[0]:.2f} {ks[1]:.2f} {ks[2]:.2f};"
          f" mean T {t.mean():.4f}, theory {expected:.4f}")

# Control: Gaussian cavity with the same large-M density at the centre
control = gaussian_hamiltonians(2, 2, SAMPLES) / np.sqrt(2)
control_ks = scaled_ks(scattering(control, 2), 2)
assert np.max(control_ks) > 4
print(f"Gaussian control beta=2 M=N=2: KS {control_ks[0]:.2f}"
      f" {control_ks[1]:.2f} {control_ks[2]:.2f}")

# Mean S away from centre and matching
shift, kappa = 0.5, 0.6
mean_s = scattering(stored[2, 4], 2, shift, kappa)[:, 0, 0].mean()
mean_formula = (shift + 1j * (1 - kappa)) / (shift + 1j * (1 + kappa))
assert abs(mean_s - mean_formula) < 5 / np.sqrt(SAMPLES)
print(f"Mean S11 at (E-eps)/lambda={shift}, kappa={kappa}, M=4:"
      f" {mean_s:.3f}, theory {mean_formula:.3f}")

# Mean delay trace depends on M although S at one energy does not
print("Mean delay trace in units hbar/lambda (beta=2, N=2)")
for levels in (2, 4):
    h, step = stored[2, levels], 1e-4
    slope = (scattering(h, 2, step) - scattering(h, 2, -step)) / (2 * step)
    delay = np.real(-1j * np.trace(dagger(scattering(h, 2)) @ slope,
                                   axis1=1, axis2=2))
    error = delay.std() / np.sqrt(SAMPLES)
    assert abs(delay.mean() - (2 * levels - 2)) < 5 * error + 1e-3
    print(f" M={levels}: sampled {delay.mean():.3f} +- {error:.3f},"
          f" theory {2 * levels - 2}, Heisenberg {2 * levels}")

# Open GaAs dot: rough typical inputs
mass_ratio, permittivity, g_factor = 0.067, 12.9, 0.44
area_nm2, density_cm2 = 3.0e5, 3.0e11
temperature_K, field_mT = 0.050, 30.0
dephasing_ns, spin_orbit_nm, contact_transparency = 1.0, 4000.0, 0.95
area = area_nm2 * 1e-18
mass = mass_ratio * const.m_e
micro_eV = 1e-6 * const.e
spacing = 2 * np.pi * const.hbar**2 / (mass * area) / micro_eV
thermal = const.k * temperature_K / micro_eV
dwell_ps = const.h / (2 * spacing * micro_eV) * 1e12
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e4)
ergodic_ps = np.sqrt(area) * mass / (const.hbar * k_fermi) * 1e12
capacitance = 8 * const.epsilon_0 * permittivity * np.sqrt(area / np.pi)
charging = const.e**2 / capacitance / micro_eV
quantum_uS = 2 * const.e**2 / const.h * 1e6
flux_mT = const.h / const.e / area * 1e3
crossover_mT = flux_mT * np.sqrt(ergodic_ps / dwell_ps)
zeeman = (g_factor * const.physical_constants["Bohr magneton"][0]
          * field_mT * 1e-3 / micro_eV)
cyclotron_nm = const.hbar * k_fermi / (const.e * field_mT * 1e-3) * 1e9

print(f"GaAs dot (rough inputs): mass {mass_ratio} m_e, area {area_nm2:.1e} nm^2")
print(f" density {density_cm2:.1e} cm^-2, temperature {temperature_K:.3f} K,"
      f" field for beta=2 {field_mT:.0f} mT")
print(f" level spacing {spacing:.2f} ueV; 2e^2/h = {quantum_uS:.2f} uS")
BIG = 30
print(f" lambda = M*spacing/pi: M=2 {2 * spacing / np.pi:.2f} ueV,"
      f" M={BIG} {BIG * spacing / np.pi:.1f} ueV")


def large_cavity_transmission(beta, levels, count, energies):
    """T(E) for Hamiltonians made by inverse Cayley map of circular matrices."""
    z = (rng.normal(size=(count, levels, levels))
         + 1j * rng.normal(size=(count, levels, levels)))
    q, r = np.linalg.qr(z)
    diagonal = np.diagonal(r, axis1=1, axis2=2)
    u = q * (diagonal / np.abs(diagonal))[:, None, :]
    if beta == 1:
        u = u @ np.swapaxes(u, 1, 2)
    one = np.eye(levels)
    h = 1j * np.linalg.inv(u - one) @ (u + one)
    h = (h + dagger(h)) / 2
    if beta == 1:
        h = h.real
    eig, vec = np.linalg.eigh(h)
    lead = vec[:, :2, :]
    poles = 1 / (energies[None, :, None] - eig[:, None, :])
    k = np.einsum("nak,nbk,nek->neab", lead, lead.conj(), poles)
    s = (np.eye(2) - 1j * k) @ np.linalg.inv(np.eye(2) + 1j * k)
    return np.abs(s[..., 0, 1])**2


reduced = np.linspace(-10, 10, 61)
weight = 1 / np.cosh(reduced / 2)**2
energies = reduced * thermal / (BIG * spacing / np.pi)
means = {}
for beta in (1, 2):
    mean_t = beta / (beta + 2)
    rms_t = np.sqrt(beta / (beta + 4) - mean_t**2)
    small = transmission(scattering(stored[beta, 2], 2))
    assert abs(small.std() / rms_t - 1) < 0.03
    means[beta] = mean_t * quantum_uS
    t = large_cavity_transmission(beta, BIG, 2000, energies)
    centre = np.clip(t[:, 30], 0, 1)
    big_ks = (np.sqrt(len(t))
              * kstest(centre, lambda y: y**(beta / 2)).statistic)
    assert big_ks < 2.3
    smeared = t @ weight / weight.sum()
    coarse = t[:, ::2] @ weight[::2] / weight[::2].sum()
    assert abs(coarse.std() / smeared.std() - 1) < 0.03
    print(f" beta={beta}: mean G {means[beta]:.2f} uS, rms G"
          f" {rms_t * quantum_uS:.2f} uS (theory, zero temperature)")
    print(f"  sampled rms G: M=2 {small.std() * quantum_uS:.2f} uS,"
          f" M={BIG} {centre.std() * quantum_uS:.2f} uS; KS M={BIG} {big_ks:.2f}")
    print(f"  thermally smeared, M={BIG}: mean {smeared.mean() * quantum_uS:.2f} uS,"
          f" rms {smeared.std() * quantum_uS:.2f} uS")
print(f" rise of mean G when time reversal is broken: {means[2] - means[1]:.2f} uS")

root = np.sqrt(1 - contact_transparency)
contact_kappa = (1 - root) / (1 + root)
imperfect = transmission(scattering(stored[2, 2], 2, 0.0, contact_kappa))
print("Neglected effects")
print(f" thermal energy {thermal:.2f} ueV, level width N*spacing/(2 pi)"
      f" {spacing / np.pi:.2f} ueV")
print(f" contact transparency {contact_transparency}: kappa {contact_kappa:.4f},"
      f" mean G (beta=2) {imperfect.mean() * quantum_uS:.2f} +-"
      f" {imperfect.std() / np.sqrt(SAMPLES) * quantum_uS:.2f} uS")
print(f" charging energy e^2/C (isolated disc) {charging:.0f} ueV,"
      f" ratio to spacing {charging / spacing:.1f}")
print(f" dwell time {dwell_ps:.1f} ps, crossing time {ergodic_ps:.2f} ps,"
      f" ratio {ergodic_ps / dwell_ps:.3f}")
print(f" rough dephasing time {dephasing_ns:.1f} ns, dwell/dephasing"
      f" {dwell_ps / (1e3 * dephasing_ns):.3f}")
print(f" one flux quantum h/e at {flux_mT:.1f} mT, crossover near"
      f" {crossover_mT:.1f} mT (estimate)")
print(f" at {field_mT:.0f} mT: Zeeman {zeeman:.2f} ueV, cyclotron radius"
      f" {cyclotron_nm:.0f} nm, dot size {np.sqrt(area_nm2):.0f} nm")
print(f" rough spin-orbit length {spin_orbit_nm:.0f} nm, dot size / length"
      f" {np.sqrt(area_nm2) / spin_orbit_nm:.3f}")
print("PASS")
```

Printed output:

```
Jacobian of H -> U, M=3, relative to H=0 (dimensionless)
 beta=1: finite difference 8.084408e-02, formula 8.084408e-02
 beta=2: finite difference 9.215288e-04, formula 9.215288e-04
 beta=4: finite difference 1.575322e-06, formula 1.575322e-06
Decoupling formula, M=5, N=2: largest error 2.3e-15
M=1, N=2: distance of nearest eigenvalue of S from 1 = 6.9e-17
N=2, 20000 samples; KS*sqrt(n) for T, phase gap, det phase (limit 2.3)
 beta=1 M=2: KS 0.60 0.67 0.79; mean T 0.3325, theory 0.3333
 beta=1 M=4: KS 1.03 1.28 1.21; mean T 0.3313, theory 0.3333
 beta=2 M=2: KS 1.51 1.30 0.79; mean T 0.5047, theory 0.5000
 beta=2 M=4: KS 0.84 1.02 0.66; mean T 0.4992, theory 0.5000
 beta=4 M=2: KS 0.81 0.76 0.94; mean T 0.6679, theory 0.6667
 beta=4 M=3: KS 0.93 1.02 0.97; mean T 0.6646, theory 0.6667
Gaussian control beta=2 M=N=2: KS 3.23 3.58 20.58
Mean S11 at (E-eps)/lambda=0.5, kappa=0.6, M=4: 0.313-0.216j, theory 0.317-0.214j
Mean delay trace in units hbar/lambda (beta=2, N=2)
 M=2: sampled 1.990 +- 0.005, theory 2, Heisenberg 4
 M=4: sampled 5.998 +- 0.031, theory 6, Heisenberg 8
GaAs dot (rough inputs): mass 0.067 m_e, area 3.0e+05 nm^2
 density 3.0e+11 cm^-2, temperature 0.050 K, field for beta=2 30 mT
 level spacing 23.82 ueV; 2e^2/h = 77.48 uS
 lambda = M*spacing/pi: M=2 15.16 ueV, M=30 227.5 ueV
 beta=1: mean G 25.83 uS, rms G 23.10 uS (theory, zero temperature)
  sampled rms G: M=2 23.08 uS, M=30 23.18 uS; KS M=30 0.76
  thermally smeared, M=30: mean 25.31 uS, rms 18.30 uS
 beta=2: mean G 38.74 uS, rms G 22.37 uS (theory, zero temperature)
  sampled rms G: M=2 22.42 uS, M=30 22.07 uS; KS M=30 0.64
  thermally smeared, M=30: mean 38.63 uS, rms 17.57 uS
 rise of mean G when time reversal is broken: 12.91 uS
Neglected effects
 thermal energy 4.31 ueV, level width N*spacing/(2 pi) 7.58 ueV
 contact transparency 0.95: kappa 0.6345, mean G (beta=2) 36.51 +- 0.16 uS
 charging energy e^2/C (isolated disc) 567 ueV, ratio to spacing 23.8
 dwell time 86.8 ps, crossing time 2.31 ps, ratio 0.027
 rough dephasing time 1.0 ns, dwell/dephasing 0.087
 one flux quantum h/e at 13.8 mT, crossover near 2.2 mT (estimate)
 at 30 mT: Zeeman 0.76 ueV, cyclotron radius 3012 nm, dot size 548 nm
 rough spin-orbit length 4000 nm, dot size / length 0.137
PASS
```
